# Auger Thresholds for Smooth Bands: Shared Carrier Velocities and the Exception

## Result

Let three initial carriers with kinetic energies $\varepsilon_i(k_i)$ give their energy and crystal momentum to one final carrier of energy $E_f(K)$. The Auger threshold $T^*$ is the least total kinetic energy $T=\varepsilon_1+\varepsilon_2+\varepsilon_3$ compatible with both conservation laws. At a threshold point with $T^*>0$, one of two statements holds:

$$v_1=v_2=v_3=s\,v_f\qquad\text{or}\qquad v_f=0. \tag{1}$$

Here $v_i$ and $v_f$ are group velocities and $s$ is a number. In the second case the initial velocities need not agree, so a nonzero threshold does not by itself guarantee a common velocity.

A simple condition removes the exception. Let $K_0$ be the total wavevector when all initial carriers rest at their band edges. If $E_f(K_0)<E_g$, and a connectedness condition stated below holds, then the velocities are shared and $0\le s\le1$: the initial carriers move in the direction of the final one, and no faster.

The symbols $k$, $K$ and $v$ denote vectors unless a magnitude is evidently meant. The free-electron mass is $m$. No electromagnetic quantity enters, so the formulas are the same in Gaussian and SI units.

## Conservation laws in the carrier picture

An empty valence state at wavevector $q$ is a hole with $k_h=-q$. Its kinetic energy is measured downward from the valence edge $E_{v0}$:

$$\varepsilon_h(k_h)=E_{v0}-E_v(-k_h).$$

Differentiation gives two minus signs, one from the energy and one from the argument, so $\nabla\varepsilon_h(k_h)=\nabla E_v(q)$. The hole therefore has the velocity of the empty electron state.

Take first two electrons and a hole. Electron 1 fills the empty state $q$, and electron 2 is raised to $k_f$. Then

$$k_1+k_2=q+k_f,\qquad E_c(k_1)+E_c(k_2)=E_v(q)+E_c(k_f).$$

Put $k_3=-q$, and measure electron energies from the conduction edge $E_{c0}$. The energy equation becomes

$$2E_{c0}+\varepsilon_1+\varepsilon_2=E_{v0}-\varepsilon_3+E_{c0}+E_f .$$

With $E_g=E_{c0}-E_{v0}$, the two laws are

$$K=k_1+k_2+k_3=k_f,\qquad g\equiv E_g+T-E_f(K)=0. \tag{2}$$

For one electron and two holes, the electron fills one empty valence state, and an electron from a deep state $q_f$ fills the other. Energy conservation reads $E_c(k_1)+E_v(q_f)=E_v(q_2)+E_v(q_3)$. Measuring hole energies downward turns this into

$$E_{c0}+\varepsilon_1+E_{v0}-E_f=2E_{v0}-\varepsilon_2-\varepsilon_3,$$

which is again $E_g+T=E_f$. The final hole has wavevector $-q_f=k_1-q_2-q_3=K$. Equation (2) thus covers both processes. A reciprocal-lattice vector may be added to $K$, since $E_f$ is periodic.

In a nondegenerate gas at one temperature $\Theta$, each initial occupation is proportional to $e^{-\varepsilon_i/k_B\Theta}$. Their product is proportional to $e^{-T/k_B\Theta}$, so the point of least $T$ on $g=0$ has the largest thermal weight. The full rate also contains matrix elements and phase-space factors. Since $E_f=E_g+T$ on this surface, minimizing $T$ there also minimizes the final energy.

## The multiplier condition

Assume that the minimum is attained and that the bands are continuously differentiable near it. Treat $(k_1,k_2,k_3)$ as one vector with nine components. Changing $k_i$ changes $\varepsilon_i$ and also $K$, so

$$\frac{\partial T}{\partial k_i}=\hbar v_i,\qquad \frac{\partial g}{\partial k_i}=\hbar(v_i-v_f). \tag{3}$$

Suppose first that $\nabla g\ne0$. The set $g=0$ is then a smooth surface near the minimum, and every direction $d$ with $d\cdot\nabla g=0$ is tangent to a curve in it. Along that curve $T$ has a minimum, so $d\cdot\nabla T=0$. A vector perpendicular to every such $d$ must be a multiple of $\nabla g$:

$$\nabla T+\mu\nabla g=0 .$$

If instead $\nabla g=0$, the surface may be singular, but the relation $\mu_0\nabla T+\mu\nabla g=0$ holds with $\mu_0=0$, $\mu=1$. This form covers both cases, with $\mu_0=1$ in the regular one. Inserting (3) and dividing by $\hbar$,

$$\mu_0v_i+\mu(v_i-v_f)=0
\quad\Longrightarrow\quad
(\mu_0+\mu)v_i=\mu v_f,\qquad i=1,2,3. \tag{4}$$

If $\mu_0+\mu\ne0$, division gives the shared velocity, with $s=\mu/(\mu_0+\mu)$. If $\mu_0+\mu=0$, then $\mu\ne0$, because the multipliers are not both zero, and (4) forces $v_f=0$. This proves (1).

The condition is necessary, not sufficient. Maxima, saddle points and local minima can satisfy it too, so a calculation with several valleys must compare all candidates.

### What the two cases mean

Move a small momentum $\hbar\delta$ from carrier $j$ to carrier $i$. The total $K$ and the final energy stay fixed, while to first order

$$\delta T=\hbar\delta\cdot(v_i-v_j).$$

Unequal velocities mean that the same $K$ could be carried with less kinetic energy. Let $W(K)$ be the least $T$ at given $K$, and suppose that $T$ at fixed $K$ can take every value from $W(K)$ up to the energies of interest. The threshold problem is then

$$T^*=\min_K\,[E_f(K)-E_g]\quad\text{subject to}\quad E_f(K)-E_g\ge W(K). \tag{5}$$

When the bound is active, $T=W(K)$ and no transfer may lower the energy, so the velocities are equal. When it is inactive, and $W$ is continuous, $K$ can move freely in all directions. The final energy is then at a local minimum and $v_f=0$. The initial carriers have more energy than they need to carry $K$, and nothing fixes how they share it.

## Direction of the common velocity

Suppose $E_f(K_0)<E_g$. At rest $T=0$ and $g=E_g-E_f(K_0)>0$. The connectedness condition is that any point with $T<T^*$ can be joined to the rest point by a continuous path on which $T<T^*$ throughout. By the definition of $T^*$, $g$ does not vanish on that path. Being continuous and positive at its start, $g$ is positive wherever $T<T^*$.

Write $A=\nabla T$ and $B=\nabla g$ at the threshold. No direction can lower both quantities to first order, since a short step along it would reach a point with $T<T^*$ and $g<0$. For nonzero $A$ and $B$ with angle $\theta$ between them, try

$$d=-\frac{A}{|A|}-\frac{B}{|B|}.$$

Then $A\cdot d=-|A|(1+\cos\theta)$ and $B\cdot d=-|B|(1+\cos\theta)$. Both are negative unless $\cos\theta=-1$. Hence $A=-\mu B$ with $\mu>0$, and

$$s=\frac{\mu}{1+\mu},\qquad 0<s<1 .$$

If $A=0$, all $v_i$ vanish and $s=0$ serves. If $B=0$, all $v_i=v_f$ and $s=1$. A vanishing $v_f$ would make all $v_i$ vanish as well, so unequal initial velocities are excluded.

If $E_f(K_0)>E_g$, the same argument applies with $g<0$ below threshold. Now $A$ and $B$, when nonzero, must point the same way: $A=\nu B$ with $\nu>0$. By (3), $v_i=\nu(v_i-v_f)$, or

$$(\nu-1)v_i=\nu v_f .$$

For $\nu<1$ the initial and final velocities are antiparallel, for $\nu>1$ they are parallel with $s>1$, and for $\nu=1$ the exception $v_f=0$ occurs. If $E_f(K_0)=E_g$, the rest point satisfies (2) and the threshold is zero.

## Sensitivity to the gap

Let the threshold be regular, with $\mu_0=1$, and let $\mu\ne-1$, so that the velocities are shared. Let the minimizing point $x$ vary smoothly as $E_g$ changes at fixed band shapes. Differentiating $g=0$ gives

$$1+\nabla g\cdot\frac{dx}{dE_g}=0.$$

Therefore

$$\frac{dT^*}{dE_g}=\nabla T\cdot\frac{dx}{dE_g}
=-\mu\nabla g\cdot\frac{dx}{dE_g}=\mu=\frac{s}{1-s}. \tag{6}$$

The last step inverts $s=\mu/(1+\mu)$. The velocity ratio thus gives the response to a small gap change without a second minimization.

## Parabolic bands

Let $\varepsilon_i=\hbar^2k_i^2/2m_i$, $M=m_1+m_2+m_3$, and $E_f=\Delta_f+\hbar^2K^2/2m_f$ with $\Delta_f<E_g$. A common velocity $v$ gives $k_i=m_iv/\hbar$ and $K=Mv/\hbar$, so

$$v_f=\frac{\hbar K}{m_f}=\frac{M}{m_f}v,\qquad s=\frac{m_f}{M}.$$

The energies are $T=Mv^2/2=\hbar^2K^2/2M$ and $E_f=\Delta_f+(M/m_f)T$. Conservation, $E_g+T=\Delta_f+(M/m_f)T$, yields

$$T^*=\frac{(E_g-\Delta_f)m_f}{M-m_f},\qquad M>m_f. \tag{7}$$

If $M\le m_f$, then $T\ge\hbar^2K^2/2M\ge\hbar^2K^2/2m_f$. Hence $g\ge E_g-\Delta_f>0$ and the process is forbidden in this model.

For two electrons and a hole, $M=2m_c+m_h$, $m_f=m_c$ and $\Delta_f=0$, so $T^*=E_gm_c/(m_c+m_h)$. For one electron and two heavy holes with a split-off final hole, $M=m_c+2m_h$, $m_f=m_{so}$ and $\Delta_f=\Delta$, the split-off energy.

## Where the shared velocity fails

In the split-off process with $\Delta>E_g$, conservation gives

$$T=\Delta-E_g+\frac{\hbar^2K^2}{2m_{so}}\ge\Delta-E_g .$$

Equality requires $K=0$, where $v_f=0$. Any three wavevectors that sum to zero and carry $T=\Delta-E_g$ are threshold states.

Take rough InAs-like values: $E_g=0.35$ eV, $\Delta=0.39$ eV, $m_c=0.025m$ and $m_h=0.41m$. The threshold is $0.39-0.35=0.04$ eV. Put the electron at rest and give two opposite holes 0.02 eV each. Their wavevectors are $\pm0.464$ nm$^{-1}$ and their velocities $\pm1.31\times10^7$ cm/s, while the electron and the final hole have zero velocity. This is a threshold state without a common velocity. Because $\Delta-E_g$ is a small difference of rough values, 0.04 eV illustrates the regime and is not a prediction for InAs.

A displaced final valley shows both outcomes. Let its minimum lie at $K_b$ and at energy $E_0>E_g$, with the initial band edges at zero wavevector. For parabolic initial bands $W(K)=\hbar^2K^2/2M$. By (5), the valley minimum itself is the threshold state if

$$\frac{\hbar^2K_b^2}{2M}\le E_0-E_g .$$

Take $E_g=0.80$ eV, $E_0=0.85$ eV, initial masses $0.3m$, $0.3m$, $0.4m$ and final mass $0.2m$, so that $M=m$. With $\hbar^2/2m\approx0.0381$ eV nm$^2$, the left side is 0.038 eV for $K_b=1$ nm$^{-1}$. This is below 0.05 eV, so the exception occurs and $T^*=0.050$ eV. For $K_b=2$ nm$^{-1}$ the left side is 0.152 eV, and the valley minimum cannot be reached with the available energy. Minimization then gives $T^*=0.0903$ eV and $s=-0.669$. The final carrier stops short of the valley minimum, where its velocity points back against $K$.

## A test with low-symmetry bands

The theorem equates velocities, not wavevector directions. To test it where these differ, three initial bands were given tilted ellipsoids, with principal masses in units of $m$ and successive rotations about the fixed $x,y,z$ axes:

- masses $(0.10,0.20,0.40)$, angles $(20,35,50)$ degrees;
- masses $(0.15,0.30,0.20)$, angles $(70,10,25)$ degrees;
- masses $(0.50,0.25,0.35)$, angles $(15,60,40)$ degrees, with an added energy $0.02\,k_x^2k_y^2$ eV, for $k$ in nm$^{-1}$.

The final band has masses $(0.05,0.07,0.09)$ and angles $(40,20,65)$ degrees. In it and in the first band, the ellipsoidal energy $Q$ is replaced by the solution of $E(1+0.5E)=Q$, in eV. The gap is 0.80 eV.

Minimizing $T$ over all nine components, without imposing equal velocities, gave $T^*=0.0910$ eV and $s=0.134$. The three velocities agreed to a relative $4\times10^{-10}$, although two of the wavevectors were 23.9 degrees apart.

## Worked example: a 1.55 µm laser material

### Equation for the common velocity

Take two electrons and a hole with rough InGaAsP values: $E_g=0.80$ eV, $m_c=0.045m$, $m_h=0.46m$. The final electron is high in its band, so let

$$E(1+\alpha E)=Bk^2,\qquad B=\frac{\hbar^2}{2m_c},\qquad \alpha=1.1\ \text{eV}^{-1}.$$

Write $u=\hbar v=dE/dk$ for magnitudes. Differentiation gives $(1+2\alpha E)u=2Bk$, and squaring the bracket gives $(1+2\alpha E)^2=1+4\alpha Bk^2$. Thus $u^2(1+4\alpha Bk^2)=4B^2k^2$, and

$$k_c(u)=\frac{u}{\sqrt{4B^2-4\alpha Bu^2}},\qquad
k_h(u)=\frac{m_hu}{\hbar^2},\qquad u^2<\frac{B}{\alpha}. \tag{8}$$

With $K=2k_c+k_h$, one equation remains:

$$R(u)=E_g+2E(k_c)+\frac{\hbar^2k_h^2}{2m_h}-E(K)=0 .$$

Since $dT/du=u\,dK/du$, its derivative is $R'(u)=(u-u_f)\,dK/du$. The slope of this conduction band rises with $k$, and $K>k_c$, so $u_f>u$. Also $dK/du>0$. Hence $R$ falls steadily from $R(0)=E_g$ and has at most one root, which makes a bracketing solver safe.

### Numbers

The root is $v=3.20\times10^7$ cm/s. The balances are

$$K=2(0.1282)+1.2722=1.5286\ \text{nm}^{-1},$$

$$T^*=2(0.01371)+0.13405=0.1615\ \text{eV},$$

$$E_f=0.8000+0.1615=0.9615\ \text{eV}.$$

The hole carries most of the momentum and of the kinetic energy. A separate nine-variable minimization gave the same threshold to the printed digits. The final velocity is $12.62\times10^7$ cm/s, so $s=3.202/12.623=0.254$, and (6) gives $dT^*/dE_g=0.254/0.746=0.340$. Finite differences of the threshold also gave 0.340.

At 300 K, $T^*/k_B\Theta=6.25$ and the Boltzmann factor is $1.9\times10^{-3}$.

With a parabolic conduction band and the same masses, (7) gives $0.80(0.045)/0.505=0.0713$ eV. Nonparabolicity raises the threshold by a factor of about 2.3. At fixed final energy it multiplies $K^2$ by $1+\alpha E_f\approx2.06$, and the initial carriers, chiefly the hole, must supply that momentum.

The parabolic split-off process, with $\Delta=0.35$ eV and $m_{so}=0.14m$, has threshold $0.45(0.14)/0.825=0.0764$ eV and $s=0.145$. Nonparabolicity of the split-off band is not included, and it is not small, since the final hole lies about 0.5 eV into that band. Giving that band alone the form $E(1+\alpha E)=\hbar^2k^2/2m_{so}$, with $E$ measured from its edge and an assumed $\alpha$ of 0.5 or 0.87 eV$^{-1}$, raises the threshold to 0.102 or 0.125 eV. The parabolic value should therefore not be compared directly with the nonparabolic 0.1615 eV.

### Comparison with real material and devices

These parameters are rough values for bulk material. Two neglected effects move the result substantially, and so does the assumed shape of the conduction band, taken up at the end of this section. The first is warping of the heavy-hole band. With $k^2=k_x^2+k_y^2+k_z^2$, use

$$\varepsilon_h=\frac{\hbar^2}{2m}\left[\gamma_1k^2-\sqrt{4\gamma_2^2k^4+12(\gamma_3^2-\gamma_2^2)(k_x^2k_y^2+k_y^2k_z^2+k_z^2k_x^2)}\right]$$

and rough parameters $(\gamma_1,\gamma_2,\gamma_3)=(11.0,4.2,4.8)$. The hole mass is $0.385m$ along [001] and $0.714m$ along [111]. The threshold falls from 0.161 to 0.100 eV, with $K$ along a $\langle111\rangle$ direction, where the heavy hole carries momentum cheaply. Only part of this fall is due to warping itself. The band also has a larger average mass than the $0.46m$ used above: its density-of-states mass is about $0.554m$, and an isotropic band of that mass would give 0.132 eV. At $k=0$ this band has a continuous gradient but a curvature that depends on direction. The theorem needs only the gradient, and the velocities are still shared.

The second effect is degeneracy. At a rough laser density of $2\times10^{18}$ cm$^{-3}$ for electrons and for holes, the isotropic model at 300 K puts the electron Fermi level 0.107 eV above its band edge, about four times $k_B\Theta$. Boltzmann statistics then fail for the electrons. With Fermi levels $F_i$,

$$f_i=\frac{1}{1+e^{(\varepsilon_i-F_i)/k_B\Theta}},\qquad
\frac{d\ln f_i}{d\varepsilon_i}=-\frac{1-f_i}{k_B\Theta}.$$

Treat the final state as empty and minimize $-\sum_i\ln f_i$ on $g=0$. At a regular minimum, with the factor $k_B\Theta$ absorbed in the multiplier,

$$(1-f_i)v_i=\mu(v_f-v_i)
\quad\Longrightarrow\quad
v_i=\frac{\mu v_f}{\mu+1-f_i}. \tag{9}$$

The division requires $\mu+1-f_i\ne0$. If this factor vanishes for some carrier, then $v_f=0$ and the initial velocities need not be collinear, which is the counterpart of the exception in (1). In the worked example the velocities remain collinear, but their magnitudes depend on occupation. Each electron now moves at $6.77\times10^7$ cm/s and the hole at $2.51\times10^7$ cm/s. The most favoured point has $T=0.229$ eV, above the kinetic-energy minimum of 0.161 eV, because electron states below the Fermi level carry little statistical penalty.

Heating is a smaller effect on the threshold energy. A rough gap slope of $-0.35$ meV/K lowers the gap by 17.5 meV between 300 and 350 K. With masses and $\alpha$ fixed, the threshold falls by 5.9 meV to 0.1556 eV; the estimate from (6) is a fall of $0.340\times17.5=5.95$ meV. The ratio $T^*/k_B\Theta$ drops from 6.25 to 5.16, mostly because $k_B\Theta$ itself rises.

For a lattice constant of 0.587 nm, $K$ is 0.14 of $2\pi/a$, so the final state is well inside the zone. Its energy of 0.96 eV is nevertheless high for a one-parameter band, and the threshold depends strongly on the band shape there. With the edge mass held at $0.045m$, $\alpha=1.0$ and $1.25$ eV$^{-1}$ give 0.152 and 0.177 eV. A three-level Kane band,

$$E=\frac{\hbar^2k^2}{2m}\left[C+\frac{E_P}{3}\left(\frac{2}{E+E_g}+\frac{1}{E+E_g+\Delta}\right)\right],$$

with $C$ fixed by the same edge mass, gives 0.155, 0.200 and 0.301 eV for $E_P=18.9$, 22 and 25 eV. The value 0.16 eV thus belongs to the model band, and a full band structure is needed for a threshold of the real material. Phonon-assisted Auger events lie outside the result, since a phonon can supply momentum and (2) no longer applies; their rate is not estimated here. Quantum wells also need a separate treatment, because confinement removes conservation of the wavevector component along the growth direction.

## Use in a calculation

First compare $E_f(K_0)$ with $E_g$. If it is lower and the connectedness condition holds, search for common-velocity points with $0\le s\le1$ and keep the one of least $T$. Otherwise, admit negative $s$ and $s>1$ as well, and also examine stationary points of the final band. At such a point $K_s$, the state is allowed if the initial carriers can have total wavevector $K_s$ and kinetic energy $E_f(K_s)-E_g$. At high carrier density, minimize $-\sum_i\ln f_i$ instead of $T$: replace the common-velocity condition by (9), and also examine states with $v_f=0$, where (9) may not apply. The numerical output below gives the main values to more digits.

## Computed results

```
LOW-SYMMETRY BANDS, gap 0.8 eV
threshold T = 0.09095 eV; s = 0.1339
relative spread of the three velocities = 4.2e-10
relative part not along final velocity = 1.8e-10
largest angle between initial wavevectors = 23.9 deg
DISPLACED FINAL VALLEY, minimum 0.05 eV above gap
shift 2 /nm: T = 0.09034 eV, s = -0.6693
shift 1 /nm: T = 0.05000 eV, v_f/v_max = 1.3e-08
WORKED EXAMPLE, two electrons and a hole (rough InGaAsP)
gap = 0.80 eV, m_c = 0.045, m_h = 0.46 free masses
nonparabolicity = 1.1 /eV
threshold, common-velocity equation = 0.16147 eV
threshold, nine-variable minimum = 0.16147 eV
common velocity = 3.202 x 1e7 cm/s
final velocity = 12.623 x 1e7 cm/s; s = 0.2536
k: each electron 0.1282, hole 1.2722 /nm
energy: each electron 0.01371 eV
energy: hole 0.13405 eV
final electron: K = 1.5286 /nm, E = 0.96147 eV
dT/dgap = 0.3398; s/(1-s) = 0.3398
T/kT at 300 K = 6.246; exp(-T/kT) = 1.938e-03
PARABOLIC LIMITS
two electrons, hole: formula 0.07129 eV, minimum 0.07129 eV
split-off energy = 0.35 eV, m_so = 0.14 free masses
split-off process: formula 0.07636 eV, minimum 0.07636 eV, s = 0.1451
EXCEPTION, one electron and two holes (rough InAs-like)
gap 0.35 eV, split-off energy 0.39 eV
masses: m_c 0.025, m_h 0.41, m_so 0.14 free masses
threshold, minimum = 0.04000 eV
counterexample T = 0.04000 eV, hole k = +/-0.4639 /nm
velocities: electron 0.000, holes 1.310, -1.310 x 1e7 cm/s
final velocity = 0.000 x 1e7 cm/s
NEGLECTED EFFECTS IN THE WORKED EXAMPLE
warping parameters = 11.0, 4.2, 4.8
hole masses: [001] 0.385, [111] 0.714
warped threshold = 0.10016 eV, s = 0.1665
angle of K to nearest <111> = 0.00 deg
density of electrons and of holes = 2.0e+18 /cm3
Fermi levels from edges: electron 0.1066, hole -0.0330 eV
Fermi-weighted point: T = 0.22861 eV
its velocities: electron 6.765, hole 2.514 x 1e7 cm/s
its final velocity = 12.687 x 1e7 cm/s
gap slope = -0.35 meV/K; gap at 350 K = 0.7825 eV
threshold at 350 K = 0.15559 eV; T/kT = 5.159
lattice constant = 0.587 nm; K/(2 pi/a) = 0.1428
```
